# Nearest-neighbour hopping: from the donor pair to the random network

A lightly compensated semiconductor contains randomly placed shallow donors of density $N$. It is cold enough for conduction to proceed by phonon-assisted hops between donors. Each donor has an isotropic hydrogenic envelope $\psi\propto e^{-r/a}$. The algebra uses atomic units, $\hbar=e=m_e=1$, with effective mass $m$ and relative permittivity $\kappa$. Then $a=\kappa/m$, and the donor Hartree is $E_H=m/\kappa^2=1/(\kappa a)$.

## (a) Transfer energy of a donor pair

**One electron moves in the field of two identical donors a distance $r$ apart. Using one orbital per donor, find half the splitting of the two lowest levels, and its form for $r\gg a$.**

Measure lengths in $a$ and energies in $E_H$, and put $R=r/a$. The Hamiltonian is $H=-\tfrac12\nabla^2-1/r_A-1/r_B$; the repulsion of the cores shifts both levels equally and drops out. The orbitals are $A=\pi^{-1/2}e^{-r_A}$ and $B=\pi^{-1/2}e^{-r_B}$. Since $(-\tfrac12\nabla^2-1/r_A)A=-\tfrac12A$, and likewise for $B$,

$$H_{AA}=-\tfrac12-J,\qquad H_{AB}=-\tfrac12S-K,$$

with $S=\langle A|B\rangle$, $J=\langle A|1/r_B|A\rangle$ and $K=\langle A|1/r_A|B\rangle$. The even and odd combinations have energies $E_\pm=(H_{AA}\pm H_{AB})/(1\pm S)$, so that

$$t=\frac{E_--E_+}{2}=\frac{SH_{AA}-H_{AB}}{1-S^2}=\frac{K-SJ}{1-S^2}.$$

For $S$ and $K$ use $\xi=(r_A+r_B)/R$ and $\eta=(r_A-r_B)/R$, with volume element $(R^3/8)(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$. The product $AB$ is $e^{-R\xi}/\pi$. Hence

$$S=\frac{R^3}{4}\int_1^\infty e^{-R\xi}\left(2\xi^2-\tfrac23\right)d\xi=e^{-R}\left(1+R+\tfrac{R^2}{3}\right).$$

In $K$ the factor $1/r_A=2/[R(\xi+\eta)]$ turns $\xi^2-\eta^2$ into $\xi-\eta$, and the term odd in $\eta$ integrates to zero:

$$K=\frac{R^2}{2}\int_1^\infty 2\xi e^{-R\xi}d\xi=e^{-R}(1+R).$$

$J$ is the potential of a spherical charge cloud, the inner charge over $R$ plus the outer shells:

$$J=\frac1R\int_0^R4s^2e^{-2s}ds+\int_R^\infty4s\,e^{-2s}ds=\frac1R-e^{-2R}\left(1+\frac1R\right).$$

For large $R$, $J\to1/R$ and $S^2\to0$, so

$$t\to e^{-R}\left[1+R-\frac1R-1-\frac R3\right]=e^{-R}\left(\frac{2R}{3}-\frac1R\right).$$

Keeping the leading term and restoring units,

$$t\simeq\frac23\,\frac{1}{\kappa a}\,\frac ra\,e^{-r/a}.$$

At $r=12a$, diagonalization with integrals done by quadrature gives 0.990 of this expression, as the next term, $-3/(2R^2)$ relative to the first, requires. The factor $2/3$ belongs to the two-orbital approximation.

## (b) The phonon-assisted hop

**The donor levels now differ by $\Delta=E_j-E_i>0$, with $t\ll\Delta$. Find the upward hop rate for deformation potential $D$, crystal mass density $d$ and sound speed $s$.**

Write the coupling between orthogonalized donor states as $-t$. First-order perturbation theory gives

$$|-\rangle=|i\rangle+\frac t\Delta|j\rangle,\qquad |+\rangle=|j\rangle-\frac t\Delta|i\rangle .$$

A phonon of wave vector $\mathbf q$ acts through $e^{i\mathbf q\cdot\mathbf x}$. With the origin on donor $i$, and the direct term $\langle j|e^{i\mathbf q\cdot\mathbf x}|i\rangle$ neglected (its size is estimated in part (h)),

$$M=\langle+|e^{i\mathbf q\cdot\mathbf x}|-\rangle=\frac t\Delta f(q)\left(e^{i\mathbf q\cdot\mathbf r}-1\right).$$

The minus sign means that a strain common to both donors cannot transfer the electron. The form factor of one donor is

$$f=\frac{4}{qa^3}\int_0^\infty x e^{-2x/a}\sin(qx)\,dx=\left(1+\frac{q^2a^2}{4}\right)^{-2}.$$

The coupling is $D\nabla\cdot\mathbf u$. In a crystal of volume $\Omega$, a longitudinal mode of frequency $sq$ has squared displacement amplitude $1/(2d\Omega sq)$, so its squared coupling is $D^2q/(2d\Omega s)$, times the Bose number $n$ for absorption. The golden rule gives

$$\Gamma=2\pi\sum_{\mathbf q}\frac{D^2q}{2d\Omega s}\,n\,|M|^2\,\delta(\Delta-sq).$$

Averaged over directions, $|e^{i\mathbf q\cdot\mathbf r}-1|^2$ becomes $2[1-\sin(qr)/(qr)]$. Replacing the sum by $\Omega/(2\pi)^3\int4\pi q^2dq$ gives the numerical factor $2\pi\cdot4\pi/(8\pi^3)=1/\pi$. The delta function supplies $1/s$ and sets $q=\Delta/s$, so $q^3/\Delta^2=\Delta/s^3$:

$$\Gamma=\frac{D^2\Delta\,t^2f^2}{\pi d s^5}\left[1-\frac{\sin qr}{qr}\right]n(\Delta),\qquad q=\frac\Delta s.$$

A direct integration over modes, using the diagonalized pair with $D=d=s=a=1$, $r=6$, $\Delta=0.7$, $t=7\times10^{-4}$ and $kT=0.5$, gives 0.99997 of this formula.

For $qr\gg1$ the bracket tends to 1. For $qr\ll1$ it tends to $(qr)^2/6$, because both donors feel nearly the same strain. This alters powers of $r$ and $\Delta$, while the exponential $e^{-2r/a}$ from $t^2$ remains.

## (c) The pair as a resistor

**Find the resistance equivalent to the pair in a weak field, and its exponential dependence on distance and energy.**

Take the occupations as independent, which is a mean-field assumption:

$$f_i=\frac1{1+e^{(E_i-\mu_i)/kT}}.$$

The two spin states of an occupied donor shift the chemical potential by $kT\ln2$, which is absorbed in $\mu_i$. With $w$ the rate of part (b) without its Bose factor, the flows are

$$\Gamma_{ij}=w\,n f_i(1-f_j),\qquad \Gamma_{ji}=w(n+1)f_j(1-f_i).$$

Now $n/(n+1)=e^{-(E_j-E_i)/kT}$ and $f_i/(1-f_i)=e^{-(E_i-\mu_i)/kT}$. In the ratio of flows the level energies cancel:

$$\frac{\Gamma_{ij}}{\Gamma_{ji}}=e^{(\mu_i-\mu_j)/kT}.$$

This holds even if the field has moved the levels. Both flows equal $\Gamma_0$ in equilibrium, so to first order

$$\Gamma_{ij}-\Gamma_{ji}=\Gamma_{ji}\left(e^{(\mu_i-\mu_j)/kT}-1\right)\simeq\Gamma_0\frac{\mu_i-\mu_j}{kT}.$$

The charge current is $e$ times this flow and the voltage is $(\mu_i-\mu_j)/e$. With $e$ restored, the pair resistance of Miller and Abrahams is

$$R_{ij}=\frac{kT}{e^2\Gamma_0}.$$

When the energy differences greatly exceed $kT$, the product $nf_i(1-f_j)$ becomes a single exponential. Its exponent, times $-kT$, is

- $E_j-E_i$ for $E_i<\mu<E_j$: the electron is available and the final site is empty;
- $(E_j-E_i)+(E_i-\mu)=E_j-\mu$ for $\mu<E_i$: site $i$ must first be filled;
- $(E_j-E_i)+(\mu-E_j)=\mu-E_i$ for $\mu>E_j$: site $j$ must first be empty.

All three are contained in

$$\varepsilon_{ij}=\tfrac12\left(|E_i-E_j|+|E_i-\mu|+|E_j-\mu|\right),$$

and therefore

$$R_{ij}=R_0\,e^{2r_{ij}/a+\varepsilon_{ij}/kT},$$

where $R_0$ varies as powers of $r$ and $\Delta$.

## (d) The critical resistor

**Let the energy factor be the same for all pairs. Find how the resistivity depends on $N$ when $N^{1/3}a\ll1$.**

The resistances now span many decades. Connect the pairs in order of rising $r$. At first the connected donors form finite clusters. At a distance $r_c$ a cluster first extends through the sample.

Resistors much smaller than $R(r_c)$ cannot carry current across the sample by themselves, since their clusters are finite. Those much larger are bypassed by the connected path. The resistivity therefore has the exponential of $R(r_c)$.

The positions contain one length, $N^{-1/3}$, so $r_c=cN^{-1/3}$ with a pure number $c$. I know no closed form for it, and it is found here numerically. Sites are placed at random in a periodic cube, bonds are added by rising length, and the first cluster that winds round the cube marks the threshold. The results are

- $2c=1.734$ for 1000 sites, averaged over 48 samples;
- $2c=1.734\pm0.004$ for 8000 sites, averaged over 20 samples (standard error).

The two sizes agree within the sampling error. At threshold a site has on average $4\pi Nr_c^3/3=2.73$ bonds. With $2c$ rounded to 1.73,

$$\rho\propto\exp\left(\frac{1.73}{N^{1/3}a}\right).$$

The mean distance to the nearest neighbour would give another constant. The chance of no neighbour within $r$ is $e^{-4\pi Nr^3/3}$, so the mean distance is

$$\int_0^\infty e^{-4\pi Nr^3/3}dr=\Gamma_{\rm E}(4/3)\left(\frac{4\pi N}{3}\right)^{-1/3},$$

with $\Gamma_{\rm E}$ the gamma function. Twice this length, in units of $N^{-1/3}$, is 1.108. An electron can make such short hops within a close pair or small cluster, but to cross the sample it must also make the longer ones.

The order of the bonds is unchanged if $R(r)$ is replaced by another rising function of $r$. With the factor $(r/a)^2$ from $t^2$ included, $R(r)$ still rises for $r>a$, and closer pairs are rare when $N^{1/3}a\ll1$. To leading order the factor therefore leaves $r_c$ alone and enters as $(r_c/a)^{-2}$ in $R(r_c)$.

## (e) The full network

**The critical-resistor argument gives the leading exponent. Find the local slope of $\ln\sigma$ for the complete network with conductances $g_{ij}=e^{-2r_{ij}/a}$, and compare it with part (d).**

Apply a unit field. Let $u_{ij}$ be the component of $\mathbf r_j-\mathbf r_i$ along it and $\phi_i$ the adjustment of the site potentials. The dissipated power is

$$\sigma\Omega=\min_{\phi}\sum_{i<j}g_{ij}\left(u_{ij}+\phi_j-\phi_i\right)^2,$$

because setting the derivative with respect to each $\phi_i$ to zero is Kirchhoff's current law. Now differentiate with respect to $1/a$. The potentials change too, but the power is stationary in them, so only the explicit change $dg_{ij}/d(1/a)=-2r_{ij}g_{ij}$ contributes:

$$\frac{d\ln\sigma}{d(1/a)}=-2\langle r\rangle_P,$$

where the average weights each bond by its dissipated power. Define $x=1/(N^{1/3}a)$. The local constant that replaces 1.73 is then $2\langle r\rangle_PN^{1/3}$. If $\sigma\propto x^{-p}e^{-1.73x}$ at fixed $N$, it equals $1.73+p/x$.

Solving Kirchhoff's equations for eight cubes of 1000 sites, with the field along each axis, gives 1.868 at $x=7.37$ and 1.812 at $x=12$. The excesses over 1.73 are 0.138 and 0.082. Multiplied by $x$ they give $p\approx1.0$ in both cases, so over this range the data are consistent with an exponent constant of 1.73 and a prefactor near $1/x$. Two points on small cubes do not fix $p$ closely: cubes of 2744 sites lower the local constants by about 0.01, to 1.860 and 1.800, which gives $p\approx0.96$ and $0.85$.

The power is concentrated near the critical bonds. The power-weighted mean of $2r/a$ lies about 1 above the critical value, and the power-weighted standard deviation of $2r/a$ over the bonds is about 2 at both values of $x$ (2.04 on these cubes, near 2.1 on larger ones), while the critical exponent itself rises from 12.8 to 20.8.

## (f) Unequal site energies

**Let the site energies vary independently of position. Find the first-order change of the critical exponent, and state the resulting law.**

The bonds are now ordered by $\xi_{ij}=2r_{ij}/a+\varepsilon_{ij}/kT$. In a given sample, $\xi_c$ is the $\xi$ of the last bond needed for a crossing path. Multiply all $\varepsilon_{ij}$ by a number $\lambda$. As long as the same bond remains critical, $d\xi_c/d\lambda$ is its own $\varepsilon_{ij}/kT$. At $\lambda=0$ that bond was selected by positions alone, so its energies are typical, and averaging over samples gives

$$\xi_c\simeq\frac{2r_c}{a}+\frac{\langle\varepsilon_{ij}\rangle}{kT}.$$

For energies uniform in a band of width $W$ centred on $\mu$, $\langle|E_i-E_j|\rangle=W/3$ and $\langle|E_i-\mu|\rangle=W/4$. Thus $\langle\varepsilon\rangle=\tfrac12(\tfrac13+\tfrac14+\tfrac14)W=5W/12$. For $W=2kT$ this is $0.83\,kT$. On the 8000-site networks at $x=8$ the exponent shifts by 0.839. This checks the percolation step; at such a small $W/kT$ the single-exponential form of $R_{ij}$ is itself rough.

Writing $\varepsilon_3$ for the average energy at the critical bonds,

$$\rho=\rho_0\exp\left(\frac{1.73}{N^{1/3}a}+\frac{\varepsilon_3}{kT}\right).$$

The law requires the spread of $\varepsilon_{ij}/kT$ to be small beside $2r_c/a$. Otherwise longer hops between better matched levels compete, which is the road to variable-range hopping. In a real crystal the energies come largely from charged impurities and are correlated with the positions, so $\varepsilon_3$ needs its own average. Its natural scale is the Coulomb energy $N^{1/3}/\kappa$.

## (g) Numbers for donors in silicon carbide

**Evaluate the law for nitrogen-like donors in 4H-SiC with $N=10^{18}\ \mathrm{cm^{-3}}$ at 40 K. Use rough typical values: masses 0.58, 0.31 and 0.33, and $\kappa=10$.**

The geometric mean mass is $(0.58\times0.31\times0.33)^{1/3}=0.390$. This gives $a=1.357$ nm (13.57 Å) and a binding energy $E_H/2=0.053$ eV. The spacing $N^{-1/3}$ is 10.0 nm, so

$$r_c=0.865\times10.0=8.65\ \mathrm{nm}\ (86.5\ \text{Å}),\qquad \frac{1.73\times10.0}{1.357}=12.75.$$

The exponential factor is $3.4\times10^5$. Halving $N$ multiplies the exponent by $2^{1/3}=1.26$, and the resistivity rises by $e^{12.75\times0.26}\approx27$ with all else fixed. The factor $(r_c/a)^{-2}$ lowers this to 17. The prefactor near $1/x$ from part (e), and the factor $N^{1/3}$ in the conductivity below, each act the other way by about 1.26, so these powers nearly cancel. If $\varepsilon_3$ falls as $N^{1/3}$, the thermal factor lowers the rise by a further factor of about 2.4.

An absolute estimate needs more rough inputs: $D=10$ eV, $s=1.3\times10^4$ m/s, $d=3200\ \mathrm{kg/m^3}$ and a detuning of 0.005 eV. At $r_c$ the transfer energy is $7.7\times10^{-4}$ eV and the rate without thermal factors is $4.5\times10^{10}\ \mathrm{s^{-1}}$. Take $\varepsilon_3$ as the Coulomb energy at 10 nm, 0.0144 eV. With $kT=0.00345$ eV the thermal factor is $e^{-4.2}$, and the critical conductance is

$$G_c=\frac{e^2\Gamma_0}{kT}\approx3.2\times10^{-8}\ \mathrm S.$$

The Kirchhoff network at $x=7.37$ gives $\sigma=0.170\,N^{1/3}G_c$ for purely exponential conductances; a larger cube gives 0.175, and the factor $(r/a)^2$ in the rate raises the number to about 0.19. With $N^{1/3}=10^6\ \mathrm{cm^{-1}}$, $\rho\approx1.8\times10^2$ ohm cm. This is an order of magnitude at best, since $\varepsilon_3$ is only estimated and sits in an exponent: a change of $kT\ln10=0.008$ eV in it moves $\rho$ by a factor of ten.

## (h) Limits of the model

**Estimate the main neglected effects for the same donors, and compare the model with the real material.**

*Anisotropy.* At fixed binding energy the envelope reaches farther along directions of light mass. If the slowest-decaying of three valleys, turned by 60° from one another, controls each hop, the network constant falls to 1.598. The exponent drops by 1.0 and the resistivity by a factor of about 2.7.

*Phonon coupling.* The ratio $t/\Delta$ is 0.15, so perturbation theory is fair. The direct overlap term, crudely estimated as $S\Delta/t$, is 0.23 of the retained amplitude; the variation of the phonon phase across the overlap region makes it smaller. Both affect the prefactor.

*Band conduction.* With 10% compensation and one sharp donor level, $\mu$ lies $kT\ln4.5=0.0052$ eV above the level and there are $8\times10^{11}$ band electrons per cm³. At a rough mobility of 100 cm²/Vs their resistivity is $7.5\times10^4$ ohm cm, about 400 times the hopping value. The charged impurities that produce $\varepsilon_3$ also raise $\mu$. If $\mu$ lies $\varepsilon_3=0.0144$ eV above the typical level, the band density is larger by $e^{(0.0144-0.0052)/0.00345}\approx14$ and the ratio falls to about 30. Hopping is still the better conductor at 40 K in this model, but by a margin not much larger than the uncertainty of the hopping estimate. Heating favours the band, whose activation energy is larger.

*Cold and field limits.* The law fails when the spread of $\varepsilon_{ij}/kT$ is no longer small beside the distance term. If that spread is of the order of the Coulomb energy used for $\varepsilon_3$, the two are equal at about 13 K, and the law should fail before the temperature falls that far. A common energy without spread would not limit it. The linear resistance requires at least $eFr_c\ll kT$, that is, $F\ll0.004$ MV/cm. The critical bonds take more than the average share of the voltage, so the linear range ends at a lower field than this condition alone suggests.

*The real material.* A density of $10^{18}\ \mathrm{cm^{-3}}$ lies well above that of the lightly doped drift layers of power devices and nearer that of conducting substrates. The temperature is far below normal device operation, where band electrons carry the current. Blocking fields are of order 1 MV/cm, far outside the linear regime. Real nitrogen also occupies two kinds of lattice site, and the deeper donor is bound by roughly 0.1 eV. Since $a$ varies as the inverse square root of the binding energy, a crystal with that donor alone would have an exponent near $12.75\sqrt{0.1/0.053}\approx17.5$, and an exponential factor about a hundred times larger. The binding energy of the donor thus matters more here than the third digit of 1.73; the mixture of both kinds is not calculated. The remaining values are in the numerical output.

## Computed results

```
transfer: quadrature/asymptote at r=12a: 0.9896
phonon rate: mode sum/formula: 0.999972
network 2 r_c N^(1/3), 1000 sites: 1.7337
network 2 r_c N^(1/3), 8000 sites: 1.7339
  standard error, 20 samples: 0.0040
mean bonds per site at threshold: 2.730
energy test: band width/kT: 2.0, x: 8.0
  shift of critical exponent: 0.839
  mean eps_ij/kT: 0.834
constant from mean nearest distance: 1.108
Kirchhoff local constant at x=7.37: 1.868
  spread of exponent by power: 2.04
Kirchhoff local constant at x=12: 1.812
  spread of exponent by power: 2.04
input masses (m_e): 0.58 0.31 0.33
input permittivity: 10, temperature: 40 K
input donor density: 1.0e+18 cm^-3
input deformation potential: 10 eV
input sound speed: 1.30e+04 m/s, density: 3200 kg/m^3
input detuning: 0.0050 eV
input compensation: 0.1
input band mobility: 100 cm2/Vs
mean mass: 0.390 m_e
donor radius a: 1.357 nm = 13.57 angstrom
donor Hartree: 0.1061 eV, binding: 0.0531 eV
N^(-1/3): 10.00 nm, N^(1/3) a: 0.1357
r_c: 8.65 nm = 86.5 angstrom, r_c/a: 6.376
exponent 1.73/(N^(1/3) a): 12.75
exponential factor: 3.449e+05
resistivity ratio on halving N, exponential: 27.5
  with (r/a)^2 of the rate: 17.3
kT: 0.00345 eV
Coulomb energy at N^(-1/3), eps3 estimate: 0.0144 eV
transfer energy at r_c: 0.000768 eV
  two-orbital/asymptote at r_c: 0.964
pair rate without thermal factor: 4.46e+10 1/s
critical pair conductance: 3.18e-08 S
Kirchhoff prefactor: 0.170
rough hopping resistivity: 1.84e+02 ohm cm
neglected: t/detuning at r_c: 0.154
neglected: overlap*detuning/t: 0.232
neglected: three-valley constant: 1.598
  change of exponent: -1.00
neglected: band electrons: 8.28e+11 cm^-3
  band resistivity: 7.54e+04 ohm cm
energy spread matches distance term at: 13.1 K
field where e F r_c = kT: 0.00398 MV/cm
```
